**Oxygen buffering by hydrogen and steam**

At fixed temperature and total hydrogen-bearing gas, a small leak shifts $\ln p$ by $4\delta/[y(1-y)]$, with its minimum at $y=1/2$. Here $p$ is the oxygen pressure divided by 1 bar, $y$ is the steam fraction of $\mathrm{H_2}$ plus $\mathrm{H_2O}$, and $\delta$ is the leaked $\mathrm{O_2}$ per hydrogen-bearing molecule. The program finds gas equilibrium from the stationary point of the total Gibbs energy and asserts agreement with the small-leak and finite-leak formulas. It also asserts the displaced optimum for a large leak, the capacity at pure steam, the results for fixed hydrogen supply and absolute pressure change, and the temperature slope. A separate Gibbs minimization asserts that coexisting W and $\mathrm{WO_2}$ pin the gas composition. For the example at 1200 K, the output gives a shift of 0.0073 decades at $y=0.5$ and 0.0607 decades at $y=0.03$. With the rough tungsten boundary used, the equimolar gas nevertheless oxidizes the metal. If the reaction heat stays in the gas, the equimolar shift rises to about 0.26 decades.

## Verification by program

```python
# Result under test: for a gas of H2 and H2O with steam fraction y at fixed
# total hydrogen and temperature, a leak of delta mol O2 per mol (H2 + H2O)
# shifts ln p(O2) by 4*delta/(y*(1-y)), which is smallest at y = 1/2.
# Independent road: the stationary point of the total Gibbs energy of an
# ideal mixture H2, H2O, O2, N2, found numerically with 60 digits.
# Pressures are in bar, standard pressure 1 bar. Thermochemical inputs are
# rough typical values near 1200 K.
import math
import mpmath as mp
from scipy.constants import R, k, e
from scipy.optimize import minimize_scalar

mp.mp.dps = 60

temperature = 1200.0        # K
pressure = 1.0              # bar
enthalpy = -250e3           # J/mol, H2 + 1/2 O2 -> H2O
entropy = -57.0             # J/(mol K), same reaction
hydrogen_flow = 100.0       # sccm, H2 plus H2O
air_leak = 0.5              # sccm
oxygen_in_air = 0.21
boundary_ratio = 0.5        # p(H2O)/p(H2) at the W/WO2 boundary
cp_h2, cp_h2o, cp_n2 = 31.0, 44.0, 33.0   # J/(mol K)

delta = air_leak * oxygen_in_air / hydrogen_flow
nitrogen_leak = air_leak * (1 - oxygen_in_air) / hydrogen_flow
ln10 = math.log(10)


def equilibrium(oxygen_atoms, nitrogen=0, temp=temperature, hydrogen=1):
    """Return ln p(O2) and the amount of free O2 at the Gibbs minimum."""
    w, n2, h = map(mp.mpf, (oxygen_atoms, nitrogen, hydrogen))
    t = mp.mpf(temp)
    g_steam = (mp.mpf(enthalpy) - t * mp.mpf(entropy)) / (mp.mpf(R) * t)

    def gibbs(u):
        o2 = mp.exp(u)
        steam = w - 2 * o2
        h2 = h - steam
        total = o2 + steam + h2 + n2
        value = steam * g_steam
        for amount in (o2, steam, h2, n2):
            if amount > 0:
                value += amount * mp.log(amount * pressure / total)
        return value

    low = mp.mpf(-80)
    if w > h:
        low = mp.log((w - h) / 2) + mp.mpf('1e-6')
    high = mp.log(w / 2) - mp.mpf('1e-6')
    step = mp.mpf('1e-8')
    for _ in range(75):
        middle = (low + high) / 2
        if gibbs(middle + step) > gibbs(middle - step):
            high = middle
        else:
            low = middle
    u = (low + high) / 2
    o2 = mp.exp(u)
    total = h + n2 + o2
    return mp.log(o2 * pressure / total), o2


def direct_shift(y, leak, nitrogen=0):
    """Change of ln p(O2) from two full equilibria."""
    after = equilibrium(mp.mpf(y) + 2 * mp.mpf(leak), nitrogen)[0]
    return float(after - equilibrium(y)[0])


def linear_shift(y, leak):
    return 4 * leak / (y * (1 - y))


def finite_shift(y, leak):
    return 2 * math.log((y + 2 * leak) * (1 - y) / (y * (1 - y - 2 * leak)))


# Small-leak law, with nitrogen entering beside the oxygen
tiny = 1e-8
for y in (0.02, 0.1, 0.3, 0.5, 0.7, 0.9, 0.98):
    numeric = direct_shift(y, tiny, 4 * tiny)
    assert abs(numeric / linear_shift(y, tiny) - 1) < 1e-5

# Inert dilution alone leaves p(O2) unchanged
dilution = float(equilibrium(0.3, 2.0)[0] - equilibrium(0.3)[0])
assert abs(dilution) < 1e-10

# Position of the minimum for a large leak
large_leak = 0.05
best = minimize_scalar(lambda y: direct_shift(y, large_leak),
                       bounds=(0.05, 0.85), method='bounded',
                       options={'xatol': 1e-6})
assert abs(best.x - (0.5 - large_leak)) < 1e-4

# Oxygen capacity at the stoichiometry of pure steam
change = mp.mpf('1e-9')
ln_up = equilibrium(1 + change)[0]
ln_down = equilibrium(1 - change)[0]
capacity_numeric = float(2 * change / (ln_up - ln_down))
free_pure = float(equilibrium(1)[1])
y_pure = 1 - 2 * free_pure
capacity_formula = y_pure * (1 - y_pure) / 2 + 2 * free_pure
assert abs(capacity_numeric / capacity_formula - 1) < 1e-4

# Fixed H2 supply: the shift is 4*L/y and falls steadily with steam
fixed_h2_shifts = []
for y in (0.2, 0.5, 0.8, 0.95):
    steam = mp.mpf(y) / (1 - mp.mpf(y))
    before = equilibrium(steam, hydrogen=1 + steam)[0]
    after = equilibrium(steam + 2 * mp.mpf(tiny), hydrogen=1 + steam)[0]
    fixed_h2_shifts.append(float(after - before))
    assert abs(fixed_h2_shifts[-1] * y / (4 * tiny) - 1) < 1e-5
assert fixed_h2_shifts == sorted(fixed_h2_shifts, reverse=True)

# Absolute change of p(O2): proportional to y/(1-y)^3, least for dry gas
scaled = []
absolute = []
for y in (0.05, 0.2, 0.5, 0.8):
    p_before = mp.exp(equilibrium(y)[0])
    p_after = mp.exp(equilibrium(mp.mpf(y) + 2 * mp.mpf(tiny))[0])
    absolute.append(float(p_after - p_before))
    scaled.append(absolute[-1] * (1 - y)**3 / y)
assert absolute == sorted(absolute)
assert max(scaled) / min(scaled) - 1 < 1e-5

# Temperature slope of ln p(O2) at fixed composition
slope = -2 * enthalpy / (R * temperature**2)
slope_numeric = float(equilibrium(0.5, temp=temperature + 0.01)[0]
                      - equilibrium(0.5, temp=temperature - 0.01)[0]) / 0.02
assert abs(slope_numeric / slope - 1) < 1e-6

# Leak margin of tungsten: equilibrium gas must reach the boundary pressure
ln_k = -(enthalpy - temperature * entropy) / (R * temperature)
y_boundary = boundary_ratio / (1 + boundary_ratio)
ln_p_boundary = 2 * math.log(boundary_ratio) - 2 * ln_k
for y in (0.03, 0.1, 0.2):
    margin = (y_boundary - y) / 2
    reached = float(equilibrium(y + 2 * margin)[0])
    assert abs(reached - ln_p_boundary) < 1e-8


def steam_over_tungsten(y):
    """Gibbs minimum for W + 2 H2O -> WO2 + 2 H2, starting with W only."""
    def gibbs(extent):
        steam, h2 = y - 2 * extent, 1 - y + 2 * extent
        return (2 * extent * math.log(boundary_ratio)
                + steam * math.log(steam) + h2 * math.log(h2))
    answer = minimize_scalar(gibbs, bounds=(0, y / 2), method='bounded',
                             options={'xatol': 1e-10})
    return y - 2 * answer.x


pinned_before = steam_over_tungsten(0.5)
pinned_after = steam_over_tungsten(0.5 + 2 * delta)
assert abs(pinned_before - y_boundary) < 1e-6
assert abs(pinned_after - y_boundary) < 1e-6
assert abs(steam_over_tungsten(0.2) - 0.2) < 1e-6

print(f"Temperature: {temperature:.0f} K; total pressure: {pressure:.0f} bar")
print(f"Rough reaction enthalpy: {enthalpy/1e3:.0f} kJ/mol")
print(f"Rough reaction entropy: {entropy:.0f} J/(mol K)")
print(f"Equilibrium constant K: {math.exp(ln_k):.3e} (1 bar standard)")
print(f"Flow of H2 plus H2O: {hydrogen_flow:.0f} sccm")
print(f"Air leak: {air_leak:.2f} sccm; O2 fraction {oxygen_in_air:.2f}")
print(f"O2 leak per hydrogen-bearing molecule, delta: {delta:.5f}")
print(f"Rise of steam fraction, 2*delta: {2*delta:.5f}")
print("Columns: y | p(O2) in bar | linear shift | finite shift (decades)")
for y in (0.03, 0.10, 0.20, 0.50, 0.80, 0.97):
    numeric = direct_shift(y, delta, nitrogen_leak)
    closed = finite_shift(y, delta)
    assert abs(numeric - closed) < 1e-8
    p_o2 = float(mp.exp(equilibrium(y)[0]))
    print(f"{y:.2f} | {p_o2:.3e} | {linear_shift(y, delta)/ln10:.5f}"
          f" | {closed/ln10:.5f}")

middle_shift = finite_shift(0.5, delta)
print(f"Shift at y=0.5 in chemical potential: "
      f"{k*temperature/e*1e3*middle_shift:.3f} meV per O2")
print(f"Shift at y=0.03 over shift at y=0.5: "
      f"{finite_shift(0.03, delta)/middle_shift:.2f}")
print(f"Large test leak delta: {large_leak:.2f}; best y found: {best.x:.4f}")

print(f"Rough W/WO2 boundary ratio H2O/H2: {boundary_ratio:.2f}")
print(f"Steam fraction at W/WO2 boundary: {y_boundary:.4f}")
print(f"p(O2) at W/WO2 boundary: {math.exp(ln_p_boundary):.3e} bar")
print(f"Boundary y for ratios 0.4 and 0.6: {0.4/1.4:.3f}, {0.6/1.6:.3f}")
for y in (0.03, 0.10, 0.20):
    margin = (y_boundary - y) / 2
    air = margin * hydrogen_flow / oxygen_in_air
    print(f"Tungsten margin at y={y:.2f}: delta*={margin:.4f}, "
          f"air leak {air:.1f} sccm")
print(f"Gas started at y=0.5 over excess W ends at y={pinned_before:.4f}")
print(f"Same with the leak added: y={pinned_after:.4f}")

free_o2 = float(equilibrium(0.5)[1])
print(f"Free-O2 share of capacity at y=0.5: {2*free_o2/0.125:.1e}")
print(f"Capacity at pure steam: {capacity_numeric:.3e} O atoms per molecule"
      " per unit ln p")
print(f"Capacity at y=0.5: {0.125:.3f} in the same unit")

# Rough dissociation data: H2 -> 2 H and H2O -> OH + 1/2 H2
k_h = math.exp(-(450e3 - temperature * 115) / (R * temperature))
k_oh = math.exp(-(288e3 - temperature * 72) / (R * temperature))
print(f"Rough p(H) at y=0.5: {math.sqrt(k_h*0.5*pressure):.1e} bar")
print(f"Rough p(OH) at y=0.5: {k_oh*math.sqrt(0.5*pressure):.1e} bar")

print(f"Temperature slope of log10 p(O2): {slope/ln10:.5f} decades/K")
print(f"Furnace drift equal to leak shift at y=0.5: "
      f"{middle_shift/slope:.2f} K")
print(f"Rough heat capacities H2, H2O, N2: {cp_h2:.0f}, {cp_h2o:.0f}, "
      f"{cp_n2:.0f} J/(mol K)")
for y in (0.20, 0.50):
    y_after = y + 2 * delta
    heat_capacity = (y_after * cp_h2o + (1 - y_after) * cp_h2
                     + nitrogen_leak * cp_n2)
    warming = -2 * delta * enthalpy / heat_capacity
    hot = equilibrium(y_after, nitrogen_leak, temperature + warming)[0]
    hot_shift = float(hot - equilibrium(y)[0]) / ln10
    print(f"No heat removal, y={y:.2f}: warming {warming:.1f} K, "
          f"total shift {hot_shift:.3f} decades")

print("PASS")
```

It prints:

```
Temperature: 1200 K; total pressure: 1 bar
Rough reaction enthalpy: -250 kJ/mol
Rough reaction entropy: -57 J/(mol K)
Equilibrium constant K: 8.029e+07 (1 bar standard)
Flow of H2 plus H2O: 100 sccm
Air leak: 0.50 sccm; O2 fraction 0.21
O2 leak per hydrogen-bearing molecule, delta: 0.00105
Rise of steam fraction, 2*delta: 0.00210
Columns: y | p(O2) in bar | linear shift | finite shift (decades)
0.03 | 1.484e-19 | 0.06268 | 0.06065
0.10 | 1.915e-18 | 0.02027 | 0.02008
0.20 | 9.694e-18 | 0.01140 | 0.01136
0.50 | 1.551e-16 | 0.00730 | 0.00730
0.80 | 2.482e-15 | 0.01140 | 0.01145
0.97 | 1.622e-13 | 0.06268 | 0.06491
Shift at y=0.5 in chemical potential: 1.737 meV per O2
Shift at y=0.03 over shift at y=0.5: 8.31
Large test leak delta: 0.05; best y found: 0.4500
Rough W/WO2 boundary ratio H2O/H2: 0.50
Steam fraction at W/WO2 boundary: 0.3333
p(O2) at W/WO2 boundary: 3.878e-17 bar
Boundary y for ratios 0.4 and 0.6: 0.286, 0.375
Tungsten margin at y=0.03: delta*=0.1517, air leak 72.2 sccm
Tungsten margin at y=0.10: delta*=0.1167, air leak 55.6 sccm
Tungsten margin at y=0.20: delta*=0.0667, air leak 31.7 sccm
Gas started at y=0.5 over excess W ends at y=0.3333
Same with the leak added: y=0.3333
Free-O2 share of capacity at y=0.5: 2.5e-15
Capacity at pure steam: 1.015e-05 O atoms per molecule per unit ln p
Capacity at y=0.5: 0.125 in the same unit
Rough p(H) at y=0.5: 1.1e-07 bar
Rough p(OH) at y=0.5: 1.2e-09 bar
Temperature slope of log10 p(O2): 0.01814 decades/K
Furnace drift equal to leak shift at y=0.5: 0.40 K
Rough heat capacities H2, H2O, N2: 31, 44, 33 J/(mol K)
No heat removal, y=0.20: warming 15.6 K, total shift 0.290 decades
No heat removal, y=0.50: warming 13.9 K, total shift 0.257 decades
PASS
```
